\section*{Statistical error of a Green-Kubo thermal conductivity}

\section{Problem}

A thermal conductivity is to be computed by equilibrium molecular dynamics. One Cartesian component $J(t)$ of the total heat current is recorded, its autocorrelation is measured, and the correlation is integrated up to a cutoff time $t_c$. The time origins used in the average cover a total length $T$.

(a) Treat $J$ as stationary Gaussian noise of zero mean. Find the relative standard error of the integral when the correlation time is much shorter than $t_c$ and $t_c$ is much shorter than $T$.

(b) Apply the result to a planned run for crystalline CaF$_2$ with $t_c=20$ ps and $T=20\,000$ ps.

(c) Find what a slow phonon channel and non-Gaussian noise do to the estimate.

The algebra is classical and in atomic units, with $k_B$ kept. The temperature is $\Theta$ and the cell volume is $V$.

\section{Variance of the integral}

With $C(t)=\langle J(0)J(t)\rangle$, the Green-Kubo formula is
\begin{equation}
\kappa=\frac{I}{Vk_B\Theta^2},\qquad I=\int_0^\infty C(t)\,dt .
\end{equation}
The prefactor is known, so $\kappa$ and $I$ have the same relative error. The estimator is
\begin{equation}
\hat I=\frac1T\int_0^T ds\int_0^{t_c}dt\;J(s)J(s+t).
\end{equation}
It needs a record of length $T+t_c$. Its mean is $\int_0^{t_c}C\,dt$, which is close to $I$ once the correlation has decayed.

The mean of $\hat I^2$ contains four currents, at times $s$, $s+t$, $s'$ and $s'+t'$. For Gaussian noise this average is the sum over the three ways of pairing them. The pairing of $s$ with $s+t$ and of $s'$ with $s'+t'$ gives $C(t)C(t')$, which is the squared mean and drops out of the variance. With $u=s-s'$, the other two pairings give
\begin{equation}
C(u)\,C(u+t-t')+C(u-t')\,C(u+t).
\end{equation}
The first term needs $u$ near zero. In the second, $u$ must be near both $t'\ge0$ and $-t\le0$, which again forces $u$ near zero. A given $u$ occurs in the square of origins with weight $T-|u|$, which can therefore be replaced by $T$. Define the even function
\begin{equation}
D(v)=\int_{-\infty}^{\infty}C(u)\,C(u+v)\,du .
\end{equation}
The first term integrates over $u$ to $D(t-t')$. In the second, the shift $u\to u+t'$ gives $D(t+t')$. Hence
\begin{equation}
\operatorname{Var}\hat I=\frac1T\int_0^{t_c}\!dt\int_0^{t_c}\!dt'\,
\bigl[D(t-t')+D(t+t')\bigr].
\label{eq:double}
\end{equation}
Replacing $t'$ by $-t'$ in the second term turns it into $D(t-t')$ on $-t_c<t'<0$. The two terms together cover $0<t<t_c$, $-t_c<t'<t_c$. Because $D$ is even, this is half the integral over the full square of side $2t_c$. In that square the difference $v=t-t'$ has weight $2t_c-|v|$, so
\begin{equation}
\operatorname{Var}\hat I=\frac1{2T}\int_{-2t_c}^{2t_c}(2t_c-|v|)D(v)\,dv
=\frac1T\int_0^{2t_c}(2t_c-v)D(v)\,dv .
\label{eq:fold}
\end{equation}

For $t_c$ much longer than the correlation time, $v$ can be neglected beside $2t_c$ and the upper limit taken to infinity. The area under $D$ is
\begin{equation}
\int_{-\infty}^{\infty}D\,dv=\left[\int_{-\infty}^{\infty}C\,dt\right]^2=(2I)^2,
\end{equation}
and half of it lies at $v>0$. Therefore $\operatorname{Var}\hat I\simeq(2t_c/T)(2I^2)=4I^2t_c/T$, and
\begin{equation}
\boxed{\frac{\delta\kappa}{\kappa}\simeq2\sqrt{\frac{t_c}{T}}}
\label{eq:main}
\end{equation}
is one standard deviation, relative to the true value.

The strength of the noise cancels, and so does the correlation time at this order, provided that $I$ is not a small difference between positive and negative parts of $C$. If a part of area $+1$ decaying in 0.2 ps is nearly cancelled by a part of area $-0.9$ decaying in 1.88 ps, then (\ref{eq:fold}) gives $T\operatorname{Var}\hat I/I^2=247$ ps at $t_c=20$ ps instead of 80 ps. The signal stops growing once the correlation has decayed, but the integral goes on collecting noise up to $t_c$. That is why the cutoff, and not the correlation time, sets the error.

\subsection*{Correction for a finite correlation time}

Take $C(t)=(I/\tau)e^{-|t|/\tau}$. For $v\ge0$ the integral for $D$ splits at $u=-v$ and $u=0$. The two outer ranges give $(\tau/2)e^{-v/\tau}$ each, and the middle range, where the integrand is constant, gives $v\,e^{-v/\tau}$. Thus
\begin{equation}
D(v)=\frac{I^2}{\tau^2}(\tau+v)e^{-v/\tau}.
\end{equation}
The two integrals needed in (\ref{eq:fold}) are
\begin{align}
\int_0^\infty(\tau+v)e^{-v/\tau}dv&=\tau^2+\tau^2=2\tau^2,\\
\int_0^\infty v(\tau+v)e^{-v/\tau}dv&=\tau^3+2\tau^3=3\tau^3 .
\end{align}
Up to terms that fall as $e^{-2t_c/\tau}$, apart from a factor linear in $t_c$,
\begin{equation}
\frac{\operatorname{Var}\hat I}{I^2}=\frac{2t_c\,(2\tau^2)-3\tau^3}{T\tau^2}
=\frac{4t_c-3\tau}{T}.
\label{eq:tau}
\end{equation}
For this correlation function the simple estimate is slightly high. As a test, the variance was computed from the full covariance matrix of a finite Gaussian record with $T=300\tau$. At $t_c=10\tau$ it gave 37.13 for $T\operatorname{Var}\hat I/(I^2\tau)$, against 37 from (\ref{eq:tau}). The excess comes from the time step of $0.2\tau$; in continuous time the finite record lowers the value slightly, to 36.89.

\subsection*{Why a plateau can mislead}

Let the running integral change between cutoffs $t_1$ and $t_2=t_1+\Delta$, with $t_1$ and $\Delta$ well above $\tau$. Both times in (\ref{eq:double}) now run from $t_1$ to $t_2$, so $D(t+t')$ is negligible. The rest gives
\begin{equation}
\frac{2}{TI^2}\int_0^\Delta(\Delta-v)D(v)\,dv
\simeq\frac{2(2\tau^2\Delta-3\tau^3)}{T\tau^2}=\frac{4\Delta-6\tau}{T}
\label{eq:wander}
\end{equation}
for the relative variance of the change. The running integral of a single run therefore wanders after the true correlation has died out. A flat stretch can be a chance pause in this wandering and does not prove convergence.

\section{The planned CaF$_2$ run}

CaF$_2$ is an insulator, so phonons carry its heat and classical dynamics of the ions can describe the transport. The inputs are rough typical values: $\kappa=10$ W/(m K) at 300 K, a cubic cell edge of 5.5 \AA, and a mean acoustic speed $v=40$ \AA/ps. The periodic box has $8\times8\times8$ cubic cells, hence 2048 primitive cells and 6144 acoustic modes. These modes are assumed to carry all the heat.

The correlation time follows from a simple phonon model. Each mode contributes $v_x(\varepsilon-k_B\Theta)$ to $J$, and a classical mode energy $\varepsilon$ has variance $(k_B\Theta)^2$. With $\langle v_x^2\rangle=v^2/3$, $N$ modes and one lifetime $\tau$, $I=N(k_B\Theta)^2v^2\tau/3$. Dividing by $Vk_B\Theta^2$ gives $\kappa=c\,v^2\tau/3$, where $c=Nk_B/V$. In eV and \AA,
\begin{equation}
\tau=\frac{3\kappa}{c\,v^2}
=\frac{3\times6.242\times10^{-3}}{6.215\times10^{-6}\times40^2}\ \text{ps}=1.88\ \text{ps}.
\end{equation}
The cutoff is about ten times longer, and $T$ is a thousand times longer than the cutoff. This $\tau$ is a low estimate, because it gives every mode the long-wave sound speed. Dispersion lowers the mean $v^2$ over the zone: a nearest-neighbour fcc model fitted to the elastic constants gives about 4 ps, and a sine dispersion with the same initial slope about 10 ps, for which a 20 ps cutoff would be too short. Equation (\ref{eq:main}) gives
\begin{equation}
\frac{\delta\kappa}{\kappa}=2\sqrt{\frac{20}{20\,000}}=6.3\,\%,
\end{equation}
or 0.63 W/(m K), which is $3.95\times10^{-4}$ eV/(ps \AA\ K). The correction (\ref{eq:tau}) lowers the error to 6.1\,\%. A sample of 800 simulated Gaussian records with these values of $\tau$, $t_c$ and $T$ had a spread of 5.95\,\%. A standard deviation found from 800 samples is itself uncertain by about $1/\sqrt{1600}=2.5\,\%$ of its value, so the two agree. Between cutoffs of 10 and 20 ps the simulated integrals wandered by 3.80\,\%, against 3.79\,\% from (\ref{eq:wander}).

In a cubic crystal, a half-turn about $x$ reverses $J_y$ but not $J_x$, so $\langle J_x(0)J_y(t)\rangle=0$; the other pairs vanish likewise. If the components are jointly Gaussian they are then independent, and averaging the three conductivities divides the error by $\sqrt3$. For a target error $\epsilon$ in one direction, (\ref{eq:main}) requires $T=4t_c/\epsilon^2$; three directions need a third of that.

\begin{center}
\begin{tabular}{lrr}
\hline
Case, all with $t_c=20$ ps & $T$ (ps) & Error of $\kappa$\\
\hline
One direction & 20\,000 & 6.3\,\%\\
Three directions averaged & 20\,000 & 3.7\,\%\\
One direction, 5\,\% target & 32\,000 & 5\,\%\\
Three directions, 5\,\% target & 10\,667 & 5\,\%\\
One direction, slow channel, with bias & 20\,000 & 6.5\,\%\\
\hline
\end{tabular}
\end{center}

The first four rows use (\ref{eq:main}). The last is the root-mean-square error of the case treated next. Several independent runs can replace one long run, with their origin times added. Each run of given length loses $t_c$ of origins at its end.

\section{Slow phonons and the choice of cutoff}

Suppose that a share $w$ of the conductivity comes from phonons of long lifetime $\tau_l$. Stopping at $t_c$ loses the fraction $w\,e^{-t_c/\tau_l}$, provided that the faster channels have decayed. This is a bias, and a longer trajectory does not remove it. The mean square relative error is approximately
\begin{equation}
w^2e^{-2t_c/\tau_l}+\frac{4t_c}{T}.
\end{equation}
Setting its derivative with respect to $t_c$ to zero gives $(2w^2/\tau_l)e^{-2t_c/\tau_l}=4/T$, or
\begin{equation}
t_c=\frac{\tau_l}{2}\ln\frac{w^2T}{2\tau_l}.
\end{equation}
The formula applies when this time is positive and long enough for the other channels to have decayed.

For an assumed share of 20\,\% with $\tau_l=10$ ps, the logarithm is $\ln40$ and the best cutoff is 18.4 ps. Direct minimization with the full variance gave 18.5 ps. At the planned 20 ps the loss is 2.7\,\% and the statistical error is 5.9\,\%, which combine in quadrature to 6.5\,\%. The planned cutoff is thus reasonable for this assumed channel. With twice the lifetime, the formula would put the best cutoff at about 30 ps; with twice the share instead, at about 25 ps.

\section{When the noise is not Gaussian}

A sum over many independent modes is nearly Gaussian; a sum over few is not. To size the difference, let $J=\sum_k a_k(|z_k|^2-1)$ with $M$ modes and $a_k=\pm a$. Each $z_k$ is a complex Gaussian amplitude with correlation $g(t)=e^{-|t|/2\tau}$. The scaled energy $|z_k|^2$ then has the exponential distribution of a classical mode, and its correlation is $g^2=e^{-|t|/\tau}$. Hence $I=Ma^2\tau$.

The variance gains the fourth cumulant of the current. For one $|z|^2$, this is the sum over the $3!=6$ cyclic orders of the four times, each a product of four factors $g$ around the cycle. Since $t_c\gg\tau$, both lag integrals may run to infinity. Reversing the sign of either lag merely relabels times, so they cover a quarter of the integral over all time differences. In Fourier space, with $\hat g=4\tau/(1+4\omega^2\tau^2)$ and $x=2\omega\tau$, each cycle gives
\begin{equation}
\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,\hat g^4
=\frac{64\tau^3}{\pi}\int_{-\infty}^{\infty}\frac{dx}{(1+x^2)^4}
=\frac{64\tau^3}{\pi}\,\frac{5\pi}{16}=20\tau^3 .
\end{equation}
One mode therefore adds $a^4(6\times20/4)\tau^3/T=30a^4\tau^3/T$ to the variance. Cumulants of independent modes add, so division of the sum over $M$ modes by $I^2$ gives
\begin{equation}
\frac{\operatorname{Var}\hat I}{I^2}=\frac{4t_c-3\tau+30\tau/M}{T}.
\end{equation}
The Gaussian estimate needs $M\gg7.5\,\tau/t_c$. A simulation with $M=2$, $t_c=8\tau$ and $T=400\tau$ gave 44.2 for the numerator in units of $\tau$. The formula gives 44.0, and its Gaussian part alone gives 29.

For unequal velocities and a common lifetime, $I\propto\sum v_x^2$ and the cumulant is proportional to $\sum v_x^4$, so $M=(\sum v_x^2)^2/\sum v_x^4$. The planned box has $M\approx3500$, and the non-Gaussian part is $2\times10^{-4}$ of the Gaussian variance. In this model it can be ignored. With the $1/q^2$ lifetimes of the next section a few long-lived modes weigh more, and the ratio rises to at most about $2\times10^{-2}$, which is still small.

\section{The model beside real CaF$_2$}

The 6.3\,\% is a sampling error. Errors from the box size, the cutoff and classical statistics are estimated to be of similar size. If lifetimes vary as $1/q^2$, the long waves that do not fit in the box carry about 8\,\% of the conductivity. With the same law and a mean lifetime of 1.88 ps over the Debye sphere, the longest waves that do fit live about 39 ps. The 20 ps cutoff then loses roughly another 8\,\%, so a real run should also be examined at longer cutoffs. The acoustic Debye temperature of the model is 344 K, so at 300 K the quantum heat capacity of these modes is 0.94 of the classical one; the quantum change of the lifetimes is not included. The optical modes, at roughly 260 to 460 cm$^{-1}$, are left out of the model and have only 0.88 to 0.67 of their classical heat capacity at 300 K. The temperature of use matters about as much as the box and cutoff losses together, which come to 15\,\%: if $\kappa\propto1/\Theta$, a device at 360 K has 8.3 instead of 10 W/(m K).

Thin CaF$_2$ layers are considered as gate dielectrics, and such a layer breaks the assumption of a bulk crystal. The model's mean free path is $v\tau\approx75$ \AA. In a film of that thickness $d$, adding a boundary scattering rate $v/d$ to $1/\tau$ halves the lifetime and hence the conductivity, and a thinner film loses more. This is a rough estimate for strongly scattering surfaces; the actual factor also depends on whether the heat flows along the film or across it. The reduction exceeds the sampling error by far, so a longer bulk trajectory would not make the bulk value suitable for such a film. The numerical output lists the estimates for the missing long waves, the heat capacity and the device temperature.

\section*{Calculated quantities}
\begin{verbatim}
TESTS (times in units of tau)
cutoff 5: T*rel.variance matrix 17.07, formula 17
cutoff 10: T*rel.variance matrix 37.13, formula 37
cutoff 20: T*rel.variance matrix 77.27, formula 77
two lifetimes, rel.variance: matrix 0.1166, formula 0.1165
wander 10 to 30: T*rel.variance matrix 74.26, formula 74
fourth-cumulant sum (formula 30): 30.18
two modes, cutoff 8, T 400: simulated T*variance 44.2
  formula with cumulant 44.0, Gaussian only 29.0
EXAMPLE INPUTS (rough, CaF2-like)
conductivity: 10 W/(m K) = 6.242e-03 eV/(ps angstrom K)
temperature: 300 K
cubic cell edge: 5.5 angstrom; box edge: 44 angstrom
acoustic speed: 40 angstrom/ps
primitive cells: 2048; acoustic modes: 6144
cutoff: 20 ps; total time: 20000 ps
EXAMPLE RESULTS
acoustic heat capacity: 6.215e-06 eV/(angstrom^3 K)
correlation time tau: 1.88 ps
rms heat current, one direction: 46.8 eV angstrom/ps
relative error 2 sqrt(t_c/T): 6.32 %
relative error with finite tau: 6.10 %
relative error, 800 simulated records: 5.95 %
absolute error: 0.63 W/(m K) = 3.95e-04 eV/(ps angstrom K)
three-direction error: 3.65 %
time for 5 % error, one direction: 32000 ps
time for 5 % error, three directions: 10667 ps
wander from 10 to 20 ps, simulated: 3.80 %
  formula with finite tau 3.79 %, leading term only 4.47 %
NEGLECTED EFFECTS
assumed slow channel: share 20 %, lifetime 10 ps
  truncation loss at cutoff: 2.71 %
  statistical error: 5.86 %
  total rms error: 6.46 %
  best cutoff: numerical 18.5 ps, formula 18.4 ps
effective number of modes M: 3524
non-Gaussian part / Gaussian variance: 2.0e-04
conductivity missing from box (lifetime ~ 1/q^2): 8.1 %
acoustic Debye temperature: 344 K
quantum/classical acoustic heat capacity: 0.937
conductivity at 360 K if ~ 1/temperature: 8.33 W/(m K)
\end{verbatim}
